# Energy ratios of the Pekar polaron from scaling: a program that tests the result

```python
"""
Pekar strong-coupling polaron: test of the energy ratios at the minimizer.

Functional (Hartree atomic units), normalized psi, rho = |psi|^2:
    E = T + I + L
    T = (1/2m) int |grad psi|^2          kinetic energy
    I = - int rho phi                    carrier-lattice interaction
    L = (kappa/8pi) int |grad phi|^2     lattice deformation energy
    1/kappa = 1/eps_inf - 1/eps_static
Claim: L = 2T, I = -4T, E = -T, orbital eigenvalue = -3T.
Radial functions: u(r) = sqrt(4 pi) r psi(r), so int u^2 dr = 1.
The equations are solved without using the claimed ratios.
"""
import numpy as np
from numpy.polynomial import chebyshev as cheb
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eig
from scipy.optimize import minimize, minimize_scalar


class RadialGrid:
    """Chebyshev points on [0, R] with derivative matrix and weights."""

    def __init__(self, order, radius):
        j = np.arange(order + 1)
        x = np.cos(np.pi * j / order)
        c = np.ones(order + 1)
        c[0] = c[-1] = 2.0
        c = c * (-1.0) ** j
        dx = x[:, None] - x[None, :]
        d = np.outer(c, 1 / c) / (dx + np.eye(order + 1))
        d = d - np.diag(d.sum(axis=1))
        self.radius = radius
        self.r = radius * (1 - x) / 2
        self.d = -2 / radius * d
        self.d2 = self.d @ self.d
        self.vander = cheb.chebvander(x, order)
        moments = np.zeros(order + 1)
        moments[::2] = 2 / (1 - j[::2].astype(float) ** 2)
        self.w = np.linalg.solve(self.vander.T, moments) * radius / 2

    def sample(self, values, r_new):
        coeff = np.linalg.solve(self.vander, values)
        return cheb.chebval(1 - 2 * r_new / self.radius, coeff)


def normalize(grid, u):
    return u / np.sqrt(grid.w @ u**2)


def relaxed_potential(grid, u, kappa):
    """Solve -kappa lap(phi) = 4 pi rho for r*phi, unit charge inside R."""
    r = grid.r
    source = -u[1:-1] ** 2 / (kappa * r[1:-1])
    source = source - grid.d2[1:-1, -1] / kappa
    inner = np.linalg.solve(grid.d2[1:-1, 1:-1], source)
    r_phi = np.concatenate(([0.0], inner, [1 / kappa]))
    phi = np.empty_like(r)
    phi[1:] = r_phi[1:] / r[1:]
    phi[0] = (grid.d @ r_phi)[0]
    return phi


def energies(grid, u, phi, mass, kappa):
    """T, I, L from their definitions; phi ~ 1/r outside the grid."""
    kinetic = grid.w @ (grid.d @ u) ** 2 / (2 * mass)
    interaction = -grid.w @ (u**2 * phi)
    lattice = kappa / 2 * (grid.w @ (grid.r * (grid.d @ phi)) ** 2)
    lattice += kappa / 2 * phi[-1] ** 2 * grid.radius
    return np.array([kinetic, interaction, lattice])


def solve_state(grid, mass, kappa, nodes=0):
    """Self-consistent radial state with the given number of nodes."""
    width = 4 * (1 + 2 * nodes) * kappa / mass
    phi = 1 / (kappa * np.sqrt(grid.r**2 + width**2))
    for _ in range(300):
        h = -grid.d2[1:-1, 1:-1] / (2 * mass) - np.diag(phi[1:-1])
        values, vectors = eig(h)
        pick = np.argsort(values.real)[nodes]
        u = np.zeros_like(grid.r)
        u[1:-1] = vectors[:, pick].real
        u = normalize(grid, u)
        u = u * np.sign(u[np.argmax(abs(u))])
        new_phi = relaxed_potential(grid, u, kappa)
        change = np.max(abs(new_phi - phi)) / np.max(new_phi)
        if change < 1e-9:
            return u, new_phi, values[pick].real
        phi = 0.5 * phi + 0.5 * new_phi
    raise RuntimeError("self-consistency not reached")


def check_ratios(parts, tolerance):
    t, i, l = parts
    assert abs(l / t - 2) < tolerance
    assert abs(i / t + 4) < tolerance
    assert abs(sum(parts) / t + 1) < tolerance


# ---- universal problem, m = kappa = 1 ---------------------------------
grid = RadialGrid(120, 40.0)
u0, phi0, eps0 = solve_state(grid, 1.0, 1.0)
ground = energies(grid, u0, phi0, 1.0, 1.0)
e_ground = ground.sum()
check_ratios(ground, 1e-6)
assert abs(eps0 / ground[0] + 3) < 1e-6


# Joint dilation of carrier and lattice, sampled anew on the grid.
def dilated(scale, amplitude=1.0):
    r_new = scale * grid.r
    inside = r_new <= grid.radius
    r_safe = np.where(inside, r_new, grid.radius)
    u = np.where(inside, np.sqrt(scale) * grid.sample(u0, r_safe), 0.0)
    far = 1 / np.maximum(r_new, 1e-12)
    phi = np.where(inside, grid.sample(phi0, r_safe), far)
    return energies(grid, u, amplitude * phi, 1.0, 1.0)


for scale in (0.8, 1.25):
    expected = ground * np.array([scale**2, 1.0, 1 / scale])
    assert np.allclose(dilated(scale), expected, rtol=1e-5, atol=0)
step = 1e-3
slope_size = (dilated(1 + step).sum() - dilated(1 - step).sum()) / (2 * step)
slope_amp = (dilated(1, 1 + step).sum()
             - dilated(1, 1 - step).sum()) / (2 * step)
assert abs(slope_size) < 2e-6 and abs(slope_amp) < 2e-6

# A stationary state that is not the minimizer obeys the same ratios.
wide_grid = RadialGrid(120, 110.0)
u1, phi1, eps1 = solve_state(wide_grid, 1.0, 1.0, nodes=1)
excited = energies(wide_grid, u1, phi1, 1.0, 1.0)
visible = u1[abs(u1) > 1e-4]
assert np.sum(visible[1:] * visible[:-1] < 0) == 1
check_ratios(excited, 1e-5)
assert excited.sum() > e_ground


# Trial shapes: ratios fail at a wrong size, hold at the best size.
def trial_parts(shape, size):
    u = normalize(grid, grid.r * shape(grid.r / size))
    return energies(grid, u, relaxed_potential(grid, u, 1.0), 1.0, 1.0)


shapes = {"Gaussian": lambda x: np.exp(-x**2 / 2),
          "exponential": lambda x: np.exp(-x)}
trial_results = {}
for name, shape in shapes.items():
    best = minimize_scalar(lambda s: trial_parts(shape, s).sum(),
                           bounds=(1.5, 6.0), method="bounded",
                           options={"xatol": 1e-8})
    parts = trial_parts(shape, best.x)
    check_ratios(parts, 1e-4)      # limited by the flat minimum
    wrong = trial_parts(shape, 0.7 * best.x)
    assert abs(wrong[2] / wrong[0] - 2) > 0.1
    predicted = -wrong[2] ** 2 / (4 * wrong[0])
    assert abs(parts.sum() / predicted - 1) < 1e-5
    assert parts.sum() > e_ground
    trial_results[name] = (best.x, parts.sum(), wrong[2] / wrong[0])

# Direct minimization in a Gaussian basis: an independent upper bound.
exponents = 0.01 * 2.2 ** np.arange(5)
basis = np.array([normalize(grid, grid.r * np.exp(-b * grid.r**2))
                  for b in exponents])


def basis_energy(coefficients):
    u = normalize(grid, coefficients @ basis)
    phi = relaxed_potential(grid, u, 1.0)
    return energies(grid, u, phi, 1.0, 1.0).sum()


direct = minimize(basis_energy, np.array([0.1, 0.5, 0.5, 0.1, 0.0]),
                  method="BFGS")
assert -1e-8 < direct.fun - e_ground < 5e-5

# Coulomb bound int rho/r <= sqrt(2T); equality for exp(-r).
inverse_r = np.zeros_like(grid.r)
inverse_r[1:] = 1 / grid.r[1:]
assert grid.w @ (u0**2 * inverse_r) < np.sqrt(2 * ground[0])
u_exp = normalize(grid, grid.r * np.exp(-grid.r))
t_exp = trial_parts(shapes["exponential"], 1.0)[0]
assert abs(grid.w @ (u_exp**2 * inverse_r) - np.sqrt(2 * t_exp)) < 1e-6
assert e_ground > -1 / 8

# ---- oxide hole, rough typical parameters -----------------------------
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] * 1e9
boltzmann = const.physical_constants["Boltzmann constant in eV/K"][0]
mass, eps_inf, eps_static = 5.0, 4.0, 12.0
phonon_ev, spacing_nm, tail_ev = 0.05, 0.3, 0.1
temperature, field_mv_cm = 300.0, 1.0
kappa = 1 / (1 / eps_inf - 1 / eps_static)
omega = phonon_ev / hartree
spacing = spacing_nm / bohr

hole_grid = RadialGrid(120, 40 * kappa / mass)
uh, phih, epsh = solve_state(hole_grid, mass, kappa)
hole = energies(hole_grid, uh, phih, mass, kappa)
check_ratios(hole, 1e-6)
assert abs(hole.sum() / (e_ground * mass / kappa**2) - 1) < 1e-6
vertical = hole[2] - hole.sum()
assert abs(vertical / (-epsh) - 1) < 1e-6
rms0 = np.sqrt(grid.w @ (u0**2 * grid.r**2))
rms = np.sqrt(hole_grid.w @ (uh**2 * hole_grid.r**2))
assert abs(rms / (rms0 * kappa / mass) - 1) < 1e-6

# Momentum-space densities of charge and of the orbital.
k_max = 3 * mass / kappa
x_k, w_k = np.polynomial.legendre.leggauss(300)
k = k_max * (x_k + 1) / 2
w_k = w_k * k_max / 2
kr = np.outer(k, hole_grid.r)
rho_k = np.sinc(kr / np.pi) @ (hole_grid.w * uh**2)
prob_k = 2 / np.pi * (np.sin(kr) @ (hole_grid.w * uh)) ** 2
lattice_k = w_k @ rho_k**2 / (np.pi * kappa)
assert abs(lattice_k / hole[2] - 1) < 1e-5
assert abs(w_k @ prob_k - 1) < 1e-5
assert abs(w_k @ (prob_k * k**2) / (2 * mass) / hole[0] - 1) < 1e-5

# Lattice modes beyond the Debye sphere of one polar cell.
k_debye = (6 * np.pi**2) ** (1 / 3) / spacing
x_c, w_c = np.polynomial.legendre.leggauss(200)
k_c = k_debye * (x_c + 1) / 2
rho_c = np.sinc(np.outer(k_c, hole_grid.r) / np.pi) @ (hole_grid.w * uh**2)
kept = (w_c * k_debye / 2) @ rho_c**2 / (np.pi * kappa)
cut_share = 1 - kept / hole[2]
assert -1e-5 < cut_share < 1

# Simple cubic cosine band with the same mass at its edge, evaluated for
# the fixed continuum orbital; relaxation on the lattice is not included.
overlap = w_k @ (prob_k * np.sinc(k * spacing / np.pi))
t_cosine = 3 / (mass * spacing**2) * (1 - overlap)
assert 0 < t_cosine < hole[0]

# Quantum-lattice upper bound from a coherent-state trial.
alpha = np.sqrt(mass / (2 * omega)) / kappa
k_scale = np.sqrt(2 * mass * omega)
integral = quad(lambda q: k_scale / (omega + (q * k_scale) ** 2 / (2 * mass)),
                0, np.inf)[0]
quantum_bound = -omega / (np.pi * kappa) * integral
assert abs(quantum_bound / (-alpha * omega) - 1) < 1e-7
pekar_coefficient = -hole.sum() / (alpha**2 * omega)
assert abs(pekar_coefficient / (-2 * e_ground) - 1) < 1e-6
alpha_cross = 1 / pekar_coefficient
thermal = boltzmann * temperature
occupation = 1 / np.expm1(phonon_ev / thermal)
field_drop = 2 * rms * bohr * 1e-9 * field_mv_cm * 1e8
total_ev = hole.sum() * hartree

# ---- printed results --------------------------------------------------
print("UNIVERSAL PROBLEM, m = kappa = 1")
for label, value in zip(("T", "I", "L"), ground):
    print(f"{label} = {value:.7f} hartree")
print(f"E = {e_ground:.7f} hartree")
print(f"orbital eigenvalue = {eps0:.7f} hartree")
print(f"L/T = {ground[2]/ground[0]:.6f}, I/T = {ground[1]/ground[0]:.6f}")
print(f"E/T = {e_ground/ground[0]:.6f}, eps/T = {eps0/ground[0]:.6f}")
print(f"rms radius = {rms0:.4f} bohr")
print(f"lower bound on E = {-1/8:.4f} hartree")
print(f"five-Gaussian minimum E = {direct.fun:.7f} hartree")
print(f"one-node state: T = {excited[0]:.7f} hartree")
print(f"one-node state: E = {excited.sum():.7f} hartree")
print(f"one-node L/T = {excited[2]/excited[0]:.5f}, "
      f"I/T = {excited[1]/excited[0]:.5f}")
for name, (size, energy, wrong_ratio) in trial_results.items():
    print(f"{name}: best size = {size:.4f} bohr, E = {energy:.6f} hartree")
    print(f"{name}: energy above minimum = {100*(1-energy/e_ground):.2f} %")
    print(f"{name}: L/T at 0.7 of best size = {wrong_ratio:.3f}")
print("OXIDE HOLE, ROUGH INPUTS")
print(f"mass = {mass:.1f} electron masses")
print(f"eps_inf = {eps_inf:.1f}, eps_static = {eps_static:.1f}")
print(f"kappa = {kappa:.3f}")
print(f"phonon energy = {phonon_ev:.3f} eV")
print(f"polar-cell spacing = {spacing_nm:.2f} nm")
print(f"length unit kappa/m = {kappa/mass*bohr:.5f} nm")
print(f"energy unit m/kappa^2 = {mass/kappa**2*hartree:.4f} eV")
print("OXIDE HOLE, PEKAR RESULTS")
for label, value in zip(("T", "I", "L"), hole):
    print(f"{label} = {value*hartree:.4f} eV")
print(f"E = {total_ev:.4f} eV = {hole.sum():.6f} hartree")
print(f"vertical ionization = {vertical*hartree:.4f} eV")
print(f"thermal ionization = {-total_ev:.4f} eV")
print(f"rms radius = {rms*bohr:.4f} nm")
print("NEGLECTED EFFECTS")
print(f"coupling alpha = {alpha:.3f}")
print(f"quantum upper bound = {quantum_bound*hartree:.4f} eV")
print(f"Pekar E minus this bound = "
      f"{total_ev-quantum_bound*hartree:.4f} eV")
print(f"Pekar coefficient E/(alpha^2 omega) = {-pekar_coefficient:.6f}")
print(f"alpha where the two bounds cross = {alpha_cross:.3f}")
print(f"Debye cutoff = {k_debye/bohr:.2f} 1/nm")
print(f"lattice energy beyond cutoff = {100*cut_share:.3f} %")
print(f"cosine-band kinetic energy = {t_cosine*hartree:.4f} eV")
print(f"kinetic reduction by band at fixed orbital = {100*(1-t_cosine/hole[0]):.1f} %")
print(f"kT at {temperature:.0f} K = {thermal:.4f} eV")
print(f"thermal phonon occupation = {occupation:.3f}")
print(f"valence-tail energy = {tail_ev:.2f} eV")
print(f"tail energy / |E| = {tail_ev/abs(total_ev):.3f}")
print(f"drop over 2 rms radii at {field_mv_cm:.0f} MV/cm = "
      f"{field_drop:.4f} eV")
print("success")
```

Output:

```
UNIVERSAL PROBLEM, m = kappa = 1
T = 0.0542564 hartree
I = -0.2170256 hartree
L = 0.1085128 hartree
E = -0.0542564 hartree
orbital eigenvalue = -0.1627692 hartree
L/T = 2.000000, I/T = -4.000000
E/T = -1.000000, eps/T = -3.000000
rms radius = 4.6352 bohr
lower bound on E = -0.1250 hartree
five-Gaussian minimum E = -0.0542561 hartree
one-node state: T = 0.0102655 hartree
one-node state: E = -0.0102655 hartree
one-node L/T = 2.00000, I/T = -4.00000
Gaussian: best size = 3.7599 bohr, E = -0.053052 hartree
Gaussian: energy above minimum = 2.22 %
Gaussian: L/T at 0.7 of best size = 1.400
exponential: best size = 3.2000 bohr, E = -0.048828 hartree
exponential: energy above minimum = 10.00 %
exponential: L/T at 0.7 of best size = 1.400
OXIDE HOLE, ROUGH INPUTS
mass = 5.0 electron masses
eps_inf = 4.0, eps_static = 12.0
kappa = 6.000
phonon energy = 0.050 eV
polar-cell spacing = 0.30 nm
length unit kappa/m = 0.06350 nm
energy unit m/kappa^2 = 3.7794 eV
OXIDE HOLE, PEKAR RESULTS
T = 0.2051 eV
I = -0.8202 eV
L = 0.4101 eV
E = -0.2051 eV = -0.007536 hartree
vertical ionization = 0.6152 eV
thermal ionization = 0.2051 eV
rms radius = 0.2943 nm
NEGLECTED EFFECTS
coupling alpha = 6.148
quantum upper bound = -0.3074 eV
Pekar E minus this bound = 0.1023 eV
Pekar coefficient E/(alpha^2 omega) = -0.108513
alpha where the two bounds cross = 9.216
Debye cutoff = 12.99 1/nm
lattice energy beyond cutoff = 0.487 %
cosine-band kinetic energy = 0.1645 eV
kinetic reduction by band at fixed orbital = 19.8 %
kT at 300 K = 0.0259 eV
thermal phonon occupation = 0.169
valence-tail energy = 0.10 eV
tail energy / |E| = 0.488
drop over 2 rms radii at 1 MV/cm = 0.0589 eV
success
```
